# Why harmonic averaging can freeze a dopant front in finite volumes: a program that tests the result

```python
# Result under test: for diffusivity D(C) = K*C**m with m >= 1, an explicit
# finite-volume scheme with harmonic face averaging never fills an exactly empty cell, while
# arithmetic averaging does, and converges to the true moving front.
# Symbols: C concentration, h cell width, K prefactor, m exponent, R front depth,
# Di intrinsic diffusivity, ni intrinsic carrier density, seed = background C.
# Internal units: nm, s, and 1e20 cm^-3 for concentration.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def harmonic(a, b):
    return 2 * a * b / (a + b + 1e-300)


def arithmetic(a, b):
    return 0.5 * (a + b)


def march(c, h, duration, diffusivity, mean, d_max):
    """Explicit finite-volume march with closed ends."""
    steps = int(np.ceil(duration * d_max / (0.2 * h * h)))
    factor = duration / steps / h**2
    c = c.copy()
    for _ in range(steps):
        d = diffusivity(c)
        transfer = factor * mean(d[:-1], d[1:]) * (c[:-1] - c[1:])
        c[:-1] -= transfer
        c[1:] += transfer
    return c


def spreading_profile(length, h, c0, r0, r, m):
    """Cell averages of the self-similar profile with front at r."""
    cells = int(round(length / h))
    sub = 400
    x = (np.arange(cells * sub) + 0.5) * h / sub
    shape = np.maximum(1 - (x / r)**2, 0)**(1 / m)
    return (c0 * r0 / r * shape).reshape(cells, sub).mean(axis=1)


def depth_at(c, h, level):
    k = np.nonzero(c > level)[0][-1]
    return h * (k + 0.5 + (c[k] - level) / (c[k] - c[k + 1]))


# ---- filling time of one cell beside a fixed full cell ----
def half_fill_time(m, seed, mean):
    def rate(t, u):
        return [mean(1.0, max(u[0], 0.0)**m) * (1 - u[0])]

    def reached(t, u):
        return u[0] - 0.5
    reached.terminal = True
    run = solve_ivp(rate, (0, 1e5), [seed], method="DOP853", events=reached,
                    rtol=1e-10, atol=1e-16)
    return run.t_events[0][0]


def delay_one(e):
    return 0.5 * np.log(2 / e) + np.log(1 - e)


def delay_two(e):
    return 0.5 * (1 / e + np.log(2 / e) - 2) + np.log(1 - e)


def delay_half(e):
    return np.log((1 - np.sqrt(e)) / (1 - 1 / np.sqrt(2)))


print("Half-fill time of a seeded cell, unit h^2/(K C_L^m):")
for m, seeds, law in ((1, (1e-5, 1e-10), delay_one),
                      (2, (1e-2, 1e-3), delay_two),
                      (0.5, (1e-5, 1e-10), delay_half)):
    for e in seeds:
        measured = half_fill_time(m, e, harmonic)
        assert abs(measured / law(e) - 1) < 1e-5
        print(f"  harmonic, m={m}, seed ratio {e:.0e}: {measured:.4f}")
fill_arithmetic = half_fill_time(1, 0.0, arithmetic)
assert abs(fill_arithmetic - np.log(3)) < 1e-6
print(f"  arithmetic, m=1, truly empty cell: {fill_arithmetic:.4f}")

# ---- true steady conductance between a full point and an empty point ----
for m in (1, 2):
    def steady(s):
        return (1 - s)**(1 / (m + 1))
    for s in (0.1, 0.5, 0.9):
        slope = (steady(s + 1e-5) - steady(s - 1e-5)) / 2e-5
        assert abs(-steady(s)**m * slope - 1 / (m + 1)) < 1e-6
    resistance = quad(lambda s: steady(s)**(-m), 0, 1)[0]
    assert abs(resistance - (m + 1)) < 1e-6
    # resolve the gap with many nodes, starting empty, ends held fixed; the last
    # harmonic face touches the empty end, so its flux is zero whatever the
    # interior holds
    nodes = 41
    ds = 1 / (nodes - 1)
    fluxes = []
    for mean in (arithmetic, harmonic):
        c = np.zeros(nodes)
        c[0] = 1.0
        for _ in range(int(4 / (0.2 * ds**2))):
            d = c**m
            flux = mean(d[:-1], d[1:]) * (c[:-1] - c[1:]) / ds
            c[1:-1] += 0.2 * ds * (flux[:-1] - flux[1:])
        fluxes.append(flux[-1])
    assert abs(fluxes[0] * (m + 1) - 1) < 0.03 and fluxes[1] == 0
    print(f"Gap m={m}: D_face/D_L from resistance {1/resistance:.4f}, "
          f"resolved march {fluxes[0]:.4f}, harmonic march {fluxes[1]:.1f}")

# ---- worked example: rough values typical of arsenic in silicon, 1000 C ----
unit_c = 1e20
Di_cm = 2e-15
ni_cm = 1e19
Di = Di_cm * 1e14
ni = ni_cm / unit_c
K = 2 * Di / ni
c0, r0, anneal, level, length = 1.0, 50.0, 600.0, 0.01, 200.0
d_peak = K * c0
t0 = r0**2 / (6 * d_peak)
r1 = r0 * (1 + anneal / t0)**(1 / 3)
peak1 = c0 * r0 / r1
exact_depth = r1 * np.sqrt(1 - level / peak1)
s = r0 / r1
exact_beyond = 1 - 1.5 * (s - s**3 / 3)
print(f"Inputs: Di={Di_cm:.1e} cm2/s, ni={ni_cm:.1e} cm^-3, "
      f"peak={c0*unit_c:.1e} cm^-3")
print(f"Inputs: edge={r0:.0f} nm, anneal={anneal:.0f} s, "
      f"depth read at {level*unit_c:.0e} cm^-3")
print(f"D at peak = {d_peak*1e-14:.2e} cm2/s = {d_peak:.2f} nm2/s")
print(f"Dose = {2/3*c0*unit_c*r0*1e-7:.3e} cm^-2, t0 = {t0:.1f} s")
print(f"Exact: front {r1:.2f} nm, peak {peak1*unit_c:.3e} cm^-3")
print(f"Exact: depth {exact_depth:.2f} nm, "
      f"dose beyond 50 nm {100*exact_beyond:.2f} %")


def linear_law(c):
    return K * c


errors = []
for h in (5.0, 2.5, 1.25):
    start = spreading_profile(length, h, c0, r0, r0, 1)
    target = spreading_profile(length, h, c0, r0, r1, 1)
    edge = int(round(r0 / h))
    good = march(start, h, anneal, linear_law, arithmetic, d_peak)
    stuck = march(start, h, anneal, linear_law, harmonic, d_peak)
    errors.append(np.abs(good - target).sum() / target.sum())
    depth = depth_at(good, h, level)
    beyond = good[edge:].sum() / good.sum()
    assert abs(depth - exact_depth) < h and abs(beyond - exact_beyond) < 0.01
    assert np.all(stuck[edge:] == 0)
    assert np.all(np.abs(stuck[:edge] / (2 * c0 / 3) - 1) < 0.01)
    assert abs(good.sum() / start.sum() - 1) < 1e-10
    print(f"h={h} nm arithmetic: depth {depth:.2f} nm, beyond "
          f"{100*beyond:.2f} %, L1 error {100*errors[-1]:.3f} %")
    print(f"h={h} nm harmonic: beyond {100*stuck[edge:].sum()/stuck.sum():.2f}"
          f" %, C first/last filled {stuck[0]*unit_c:.3e}/"
          f"{stuck[edge-1]*unit_c:.3e} cm^-3")
assert errors[2] < errors[0] / 2

# a flat box is left exactly unchanged by the harmonic scheme
h = 2.5
edge = int(round(r0 / h))
box = np.where(np.arange(int(length / h)) < edge, c0, 0.0)
assert np.array_equal(march(box, h, anneal, linear_law, harmonic, d_peak), box)
entry = arithmetic(d_peak, 0.0) * 1e-14 * c0 * unit_c / (h * 1e-7)
print(f"Box edge, h={h} nm: arithmetic entry flux {entry:.2e} cm^-2 s^-1, "
      f"harmonic {harmonic(d_peak, 0.0):.1f}")

# on a fixed grid, an artificial background makes the harmonic front depend on
# the seed; the dependence weakens as the grid is refined
start = spreading_profile(length, h, c0, r0, r0, 1)
good = march(start, h, anneal, linear_law, arithmetic, d_peak)
fractions = [0.0]
for seed_cm in (1e5, 1e10, 1e15):
    seeded = march(np.maximum(start, seed_cm / unit_c), h, anneal,
                   linear_law, harmonic, d_peak)
    fractions.append(seeded[edge:].sum() / seeded.sum())
    print(f"h={h} nm harmonic, seed {seed_cm:.0e} cm^-3: depth "
          f"{depth_at(seeded, h, level):.2f} nm, beyond "
          f"{100*fractions[-1]:.2f} %")
fractions.append(good[edge:].sum() / good.sum())
assert np.all(np.diff(fractions) > 0)

# ---- quadratic law: arithmetic mean is not the exact one but converges ----
quadratic_errors = []
for hh in (0.1, 0.025):
    first = spreading_profile(2.0, hh, 1.0, 1.0, 1.0, 2)
    last = spreading_profile(2.0, hh, 1.0, 1.0, 1.5, 2)
    span = 0.25 * (1.5**4 - 1)
    result = march(first, hh, span, lambda c: c**2, arithmetic, 1.0)
    quadratic_errors.append(np.abs(result - last).sum() / last.sum())
assert quadratic_errors[1] < quadratic_errors[0] / 2
print(f"m=2 arithmetic L1 error: {100*quadratic_errors[0]:.3f} % at h=R0/10, "
      f"{100*quadratic_errors[1]:.3f} % at h=R0/40")

# ---- backward Euler on two closed cells: frozen root and filled root ----


def implicit_residual(y, dt):
    left, right = c0 * (1 - y), c0 * y
    return right - dt / h**2 * harmonic(K * left, K * right) * (left - right)


dt_big, dt_small = 5.0, 0.5
a = 2 * K * c0 * dt_big / h**2
root = brentq(implicit_residual, 1e-6, 0.5, args=(dt_big,), xtol=1e-13)
assert abs(root - (3 - np.sqrt(1 + 8 / a)) / 4) < 1e-10
assert implicit_residual(0.0, dt_big) == 0
assert all(implicit_residual(y, dt_small) > 0 for y in np.linspace(1e-6, 1, 999))
print(f"Implicit step {dt_big} s, h={h} nm: a={a:.2f}, roots C_R/S = 0 and "
      f"{root:.4f}; second root needs dt > {h*h/(2*K*c0):.3f} s")

# ---- neglected effects: diffusivity floor, degeneracy, activation ----
# "Full law" means diffusion through singly negative defects only, with the field
# term; arsenic also diffuses through neutral defects, which weakens the rise of
# D with C and can reduce the depth by several nm.


def carriers(c):
    return c / 2 + np.sqrt(c * c / 4 + ni * ni)


def full_law(c):
    return Di * carriers(c) / ni * (1 + c / np.sqrt(c * c + 4 * ni * ni))


for c in (0.03, 0.3):
    dlog = (np.log(carriers(c + 1e-6)) - np.log(carriers(c - 1e-6))) / 2e-6
    assert abs(full_law(c) / (Di * carriers(c) / ni * (1 + c * dlog)) - 1) < 1e-6
d_full, d_floor = full_law(c0), full_law(0.0)
throttle = harmonic(d_full, d_floor) / arithmetic(d_full, d_floor)
print(f"Full law: D(peak)={d_full*1e-14:.3e}, D(0)={d_floor*1e-14:.3e} cm2/s")
print(f"Full law, box edge: harmonic/arithmetic flux = {throttle:.4f}")
gaps = []
for hh in (10.0, 2.5):
    start = spreading_profile(length, hh, c0, r0, r0, 1)
    depths = [depth_at(march(start, hh, anneal, full_law, mean, d_full),
                       hh, level) for mean in (arithmetic, harmonic)]
    gaps.append(abs(depths[0] - depths[1]))
    print(f"Full law, h={hh} nm: depth arithmetic {depths[0]:.2f} nm, "
          f"harmonic {depths[1]:.2f} nm")
assert gaps[1] < gaps[0]

temperature = 1273.15
mass = 1.09 * const.m_e
Nc = 2 * (2 * np.pi * mass * const.k * temperature / const.h**2)**1.5 * 1e-6


def fermi_level(n_cm):
    """Reduced Fermi level from the Fermi integral (energy = z squared)."""
    def excess(eta):
        value = quad(lambda z: 2 * z * z / (1 + np.exp(z * z - eta)), 0, 8)[0]
        return 2 / np.sqrt(np.pi) * value - n_cm / Nc
    return brentq(excess, -15, 10, xtol=1e-12)


n_peak = c0 * unit_c
eta = fermi_level(n_peak)
activity = np.exp(eta) * Nc / n_peak
field = (fermi_level(n_peak * 1.01) - fermi_level(n_peak / 1.01)) \
    / (2 * np.log(1.01))
print(f"Degeneracy at peak: Nc={Nc:.2e} cm^-3 (rough mass 1.09 m_e), "
      f"D factor {activity*(1+field)/2:.3f}")
ceiling = 3e20
print(f"Peak / rough active-arsenic ceiling {ceiling:.0e} cm^-3 = "
      f"{n_peak/ceiling:.2f}")
print("verified")
```

Output:

```
Half-fill time of a seeded cell, unit h^2/(K C_L^m):
  harmonic, m=1, seed ratio 1e-05: 6.1030
  harmonic, m=1, seed ratio 1e-10: 11.8595
  harmonic, m=2, seed ratio 1e-02: 51.6391
  harmonic, m=2, seed ratio 1e-03: 502.7995
  harmonic, m=0.5, seed ratio 1e-05: 1.2248
  harmonic, m=0.5, seed ratio 1e-10: 1.2279
  arithmetic, m=1, truly empty cell: 1.0986
Gap m=1: D_face/D_L from resistance 0.5000, resolved march 0.5000, harmonic march 0.0
Gap m=2: D_face/D_L from resistance 0.3333, resolved march 0.3363, harmonic march 0.0
Inputs: Di=2.0e-15 cm2/s, ni=1.0e+19 cm^-3, peak=1.0e+20 cm^-3
Inputs: edge=50 nm, anneal=600 s, depth read at 1e+18 cm^-3
D at peak = 4.00e-14 cm2/s = 4.00 nm2/s
Dose = 3.333e+14 cm^-2, t0 = 104.2 s
Exact: front 94.54 nm, peak 5.289e+19 cm^-3
Exact: depth 93.64 nm, dose beyond 50 nm 28.07 %
h=5.0 nm arithmetic: depth 95.41 nm, beyond 28.06 %, L1 error 0.052 %
h=5.0 nm harmonic: beyond 0.00 %, C first/last filled 6.674e+19/6.659e+19 cm^-3
h=2.5 nm arithmetic: depth 93.72 nm, beyond 28.06 %, L1 error 0.017 %
h=2.5 nm harmonic: beyond 0.00 %, C first/last filled 6.674e+19/6.659e+19 cm^-3
h=1.25 nm arithmetic: depth 93.69 nm, beyond 28.06 %, L1 error 0.005 %
h=1.25 nm harmonic: beyond 0.00 %, C first/last filled 6.674e+19/6.659e+19 cm^-3
Box edge, h=2.5 nm: arithmetic entry flux 8.00e+12 cm^-2 s^-1, harmonic 0.0
h=2.5 nm harmonic, seed 1e+05 cm^-3: depth 70.54 nm, beyond 21.39 %
h=2.5 nm harmonic, seed 1e+10 cm^-3: depth 76.12 nm, beyond 24.11 %
h=2.5 nm harmonic, seed 1e+15 cm^-3: depth 85.83 nm, beyond 26.92 %
m=2 arithmetic L1 error: 0.585 % at h=R0/10, 0.099 % at h=R0/40
Implicit step 5.0 s, h=2.5 nm: a=6.40, roots C_R/S = 0 and 0.3750; second root needs dt > 0.781 s
Full law: D(peak)=4.000e-14, D(0)=2.000e-15 cm2/s
Full law, box edge: harmonic/arithmetic flux = 0.1814
Full law, h=10.0 nm: depth arithmetic 102.96 nm, harmonic 100.79 nm
Full law, h=2.5 nm: depth arithmetic 99.75 nm, harmonic 99.55 nm
Degeneracy at peak: Nc=2.50e+20 cm^-3 (rough mass 1.09 m_e), D factor 1.232
Peak / rough active-arsenic ceiling 3e+20 cm^-3 = 0.33
verified
```
